# Four-Terminal Reciprocity of an Inhomogeneous Conductor in a Magnetic Field, part 2

Must the transport problem for an uneven Hall plate be solved, or the plate measured, again with the magnetic field reversed, or is it enough to exchange the current and voltage contacts?

The potential $\phi$ drives the current density $\mathbf J$ in the region $\Omega$ with outward normal $\mathbf n$:

$$\mathbf J=-\sigma(\mathbf r;\mathbf B)\nabla\phi,\qquad \nabla\cdot\mathbf J=0. \tag{1}$$

Contact $m$ has potential $V_m$, sends in current $I_m$ and has conductance $g_m\ge0$ per unit area:

$$\mathbf J\cdot\mathbf n=\sum_m g_m(\phi-V_m). \tag{3}$$

An ideal contact instead fixes $\phi=V_m$ on its surface. For a sheet, volume integrals become area integrals, surface integrals become line integrals, and $\mathbf J$ and $g_m$ are per unit width.

Onsager symmetry is assumed, with $\mathbf B$ including fixed magnets and magnetization:

$$\sigma_{ij}(\mathbf r;\mathbf B)=\sigma_{ji}(\mathbf r;-\mathbf B),\qquad\text{or}\qquad \sigma(\mathbf B)^{T}=\sigma(-\mathbf B). \tag{5}$$

For electrons of charge $-e$, mass $m$, relaxation time $\tau$, sheet density $n$ and mobility $\mu=e\tau/m$, with $\mathbf B=B\hat{\mathbf z}$, $\beta=\mu B$ and $s=ne\mu$,

$$\sigma=\frac{s}{1+\beta^2}\begin{pmatrix}1&-\beta\\ \beta&1\end{pmatrix}. \tag{8}$$

The power supplied equals the heat produced:

$$\int_\Omega\nabla\phi\cdot\sigma\nabla\phi\,dV+\sum_m\int_{\partial\Omega}g_m(V_m-\phi)^2dS=\sum_mV_mI_m. \tag{10}$$

Let $\phi,V_m,I_m$ belong to tensor $\sigma_1$ and $\psi,U_m,K_m$ to $\sigma_2$, with the same region and contacts. Then

$$\sum_mV_mK_m-\sum_mU_mI_m=\int_\Omega\nabla\phi\cdot(\sigma_2-\sigma_1^T)\nabla\psi\,dV. \tag{11}$$

This follows from comparing the bulk terms $\int\nabla\psi\cdot\sigma_1\nabla\phi\,dV$ and $\int\nabla\phi\cdot\sigma_2\nabla\psi\,dV$ of the two experiments. With the first at $\mathbf B$ and the second at $-\mathbf B$,

$$\sum_mU_mI_m=\sum_mV_mK_m. \tag{13}$$

$R_{ab,cd}$ is $V_c-V_d$ divided by the current $I$ that enters at $a$ and leaves at $b$, with zero net current at every other contact. The theorem is

$$R_{ab,cd}(\mathbf B)=R_{cd,ab}(-\mathbf B). \tag{12}$$

### Corollary 1: one computed polarity contains the other

*Define the conductance matrix by $I_m=\sum_nG_{mn}V_n$. Then $G(-\mathbf B)=G(\mathbf B)^T$.*

*Proof.* The matrix exists because currents determine potential differences, and different currents determine different ones: if all $V_m$ were equal, the power $\sum_mV_mI_m$ would be zero, and by (10) no current would flow. Insert $I=G(\mathbf B)V$ and $K=G(-\mathbf B)U$ in (13):

$$U^TG(\mathbf B)V=V^TG(-\mathbf B)U=U^TG(-\mathbf B)^TV.$$

The last step transposes a number. Since $U$ and $V$ are arbitrary, the matrices are equal. $\square$

This settles the decision in the calculation. One finds $G$ at one polarity and transposes it for the other. To obtain a resistance, one sets the potential of one contact to zero, deletes its row and column, and solves for the remaining potentials.

### Corollary 2: the odd part without reversing the magnet

*The parts of $R_{ab,cd}$ that are odd and even in the field are*

$$R_{\rm odd}=\tfrac12\left[R_{ab,cd}(\mathbf B)-R_{cd,ab}(\mathbf B)\right],\qquad
R_{\rm even}=\tfrac12\left[R_{ab,cd}(\mathbf B)+R_{cd,ab}(\mathbf B)\right]. \tag{14}$$

*Proof.* By definition these parts are $\frac12[R_{ab,cd}(\mathbf B)\mp R_{ab,cd}(-\mathbf B)]$. The theorem, applied at field $-\mathbf B$, gives $R_{ab,cd}(-\mathbf B)=R_{cd,ab}(\mathbf B)$. $\square$

The order of the contacts fixes the sign: exchanging $c$ and $d$ changes the sign of both parts.

### Proposition: what the odd part measures

*In the isotropic electron sheet with uniform $B$, let $\mathbf J_\phi$ be the current pattern for $I$ from $a$ to $b$ and $\mathbf J_\psi$ that for $I$ from $c$ to $d$, both at the same field $B$. Then*

$$R_{\rm odd}=-\frac Be\int\frac{\omega}{n}\,dA,\qquad \omega=\frac{\hat{\mathbf z}\cdot(\mathbf J_\phi\times\mathbf J_\psi)}{I^2}. \tag{15}$$

*Proof.* Put $\sigma_1=\sigma_2=\sigma(B)$ in (11) and divide by $I^2$. With (14),

$$R_{\rm odd}=\frac1{2I^2}\int\nabla\phi\cdot(\sigma-\sigma^T)\nabla\psi\,dA.$$

From (8), $\sigma-\sigma^T$ has the $xy$ element $-2s\beta/(1+\beta^2)$, the opposite $yx$ element, and zeros on the diagonal. Hence

$$\nabla\phi\cdot(\sigma-\sigma^T)\nabla\psi=-\frac{2s\beta}{1+\beta^2}\,\hat{\mathbf z}\cdot(\nabla\phi\times\nabla\psi).$$

Multiplying two plane vectors by the same matrix multiplies their cross product by its determinant. The determinant of (8) is $s^2/(1+\beta^2)$, and the two minus signs in the currents cancel. Therefore $\hat{\mathbf z}\cdot(\nabla\phi\times\nabla\psi)=(1+\beta^2)I^2\omega/s^2$. The factors $1+\beta^2$ cancel, and $\beta/s=\mu B/(ne\mu)=B/(ne)$ remains. $\square$

The weight has a known integral when the contacts are very small, lie on the outer rim, and follow in the counterclockwise order $a,c,b,d$. Introduce a stream function by $\mathbf J_\phi=(\partial_y\chi,-\partial_x\chi)$. It is single-valued even around an insulating hole, because no current crosses the edge of the hole. Then

$$\hat{\mathbf z}\cdot(\mathbf J_\phi\times\mathbf J_\psi)=\nabla\chi\cdot\mathbf J_\psi=\nabla\cdot(\chi\mathbf J_\psi).$$

Its integral is the rim integral of $\chi\,\mathbf J_\psi\cdot\mathbf n$. The current $\mathbf J_\psi$ enters at $c$ and leaves at $d$, so the result is $I(\chi_d-\chi_c)$. Along the rim in the counterclockwise sense, $\chi$ grows by the outward current of $\mathbf J_\phi$. Between $c$ and $d$ lies $b$, where $I$ leaves, so $\chi_d-\chi_c=I$ and $\int\omega\,dA=1$. A uniform sheet then has $R_{\rm odd}=-B/(ne)$.

Wide contacts break this argument. Current of the first experiment can enter one part of a voltage contact and leave through another, with zero net current. Then $\chi$ varies along that contact, and $\int\omega\,dA$ is no longer fixed at one. The theorem is unaffected, but converting $R_{\rm odd}$ into a density requires a geometric correction.

### Where the equality fails

Suppose that a permanent magnet adds a field $\mathbf b(\mathbf r)$, and the coil field $\mathbf B$ alone is reversed. Applying the theorem to the total field gives $R_{cd,ab}(-\mathbf B+\mathbf b)=R_{ab,cd}(\mathbf B-\mathbf b)$. The apparent violation is therefore

$$R_{ab,cd}(\mathbf B+\mathbf b)-R_{cd,ab}(-\mathbf B+\mathbf b)=R_{ab,cd}(\mathbf B+\mathbf b)-R_{ab,cd}(\mathbf B-\mathbf b). \tag{16}$$

Exchange at constant total field still separates odd from even, but the odd part then includes the magnet's contribution.

A change of the sample between the readings also breaks the equality. In (11), $\sigma_2$ is then no longer the transpose of $\sigma_1$, and the error is the integral of the difference, weighted by the two driving fields. Current-dependent conductivity and rectifying contacts lie outside the proof, because $\sigma$ or $g_m$ then depends on which pair carries the current.

Locality, by contrast, is not essential. With ideal contacts, let the current at $\mathbf r$ depend on the driving field at $\mathbf r'$ through a kernel with $\sigma_{ij}(\mathbf r,\mathbf r';\mathbf B)=\sigma_{ji}(\mathbf r',\mathbf r;-\mathbf B)$. The bulk term becomes

$$\iint\sum_{ij}\partial_i\psi(\mathbf r)\,\sigma_{ij}(\mathbf r,\mathbf r';\mathbf B)\,\partial'_j\phi(\mathbf r')\,dV\,dV'.$$

Renaming $\mathbf r\leftrightarrow\mathbf r'$ and $i\leftrightarrow j$ turns it into the bulk term of the second experiment, and (13) follows again, provided that both problems have solutions.

### Example: a micro-Hall plate

The plate is a disc of electron sheet at an AlGaN/GaN interface, of radius 15 µm, with a central hole of radius 4.5 µm. With $x$ and $y$ in units of the outer radius,

$$n=n_0(1+0.25x-0.10y),\qquad \mu=\mu_0(1+0.15y-0.10x^2),$$

where $n_0=10^{13}$ cm$^{-2}$ and $\mu_0=1800$ cm²/Vs. The linear terms average to zero, so the area-mean density is $n_0$. At these scale values the sheet resistance is $1/(n_0e\mu_0)=347$ Ω.

Contacts 1 to 4 are centred at $\theta_m=0°,82°,180°$ and $274°$ on the outer rim, with

$$g_m(\theta)=\frac{1}{\rho_c}\exp\{16[\cos(\theta-\theta_m)-1]\},\qquad \rho_c=1\ \Omega\,\text{mm}.$$

The field is 1 T, so $\mu_0B=0.18$. The potential was represented by Chebyshev polynomials in the radius and Fourier waves in the angle. Equations (1) and (3) were imposed at the points of a grid with 22 radii and 81 angles. Separate solutions at the two polarities gave, in ohms:

- $R_{13,24}(+B)=-33.59$ and $R_{24,13}(-B)=-33.59$;
- $R_{24,13}(+B)=59.43$ and $R_{13,24}(-B)=59.43$.

Exchange together with field reversal leaves each value unchanged. Exchange alone changes even the sign. At the single polarity $+B$, (14) gives

$$R_{\rm odd}=\tfrac12(-33.59-59.43)=-46.51\ \Omega,\qquad R_{\rm even}=\tfrac12(-33.59+59.43)=12.92\ \Omega.$$

The negative sign agrees with (15) for electrons and this order of contacts. The solution at zero field has an offset of 12.89 Ω. The even part at 1 T is larger by 0.03 Ω, so subtracting a zero-field reading would not remove the offset completely.

The odd part corresponds to an apparent density

$$n_{\rm app}=\frac{B}{e|R_{\rm odd}|}=1.34\times10^{13}\ \text{cm}^{-2},$$

34 percent above the mean. It even exceeds the largest density on the plate, $1.27\times10^{13}$ cm$^{-2}$. By (15), $1/n_{\rm app}=\int(\omega/n)\,dA$. A non-negative weight with unit integral would place $n_{\rm app}$ between the smallest and the largest density. Here the computed weight is non-negative, but its integral is only 0.75. The cause is current that passes through the wide voltage contacts. With narrower contacts, the factor 16 in the exponent of $g_m$ being replaced by 144, the integral rises to 0.96 and $n_{\rm app}$ falls to $1.04\times10^{13}$ cm$^{-2}$. Raising $\rho_c$ to 100 Ω mm at the original width also brings the integral close to one, because little current then takes the path through the metal.

For a fixed magnet, take $b=0.2\,\text{T}\,\exp\{-[(x-0.5)^2+y^2]/0.3\}$. When the coil field alone is reversed, (16) is $-4.89$ Ω, about a tenth of $|R_{\rm odd}|$ without the magnet. Reversing the magnet as well restores equality.

### Size of the neglected effects

Two errors arise from the procedure. If the reversed field is wrong by 1 mT, the resistance read at that field changes by about $46.5\ \Omega/\text{T}\times0.001\ \text{T}=0.047$ Ω, and the odd part, as half the difference of two readings, by half as much. If the plate warms by 0.1 K between readings and its mobility varies roughly as $T^{-2}$ near 300 K, solving again with the changed mobility moves $R_{24,13}(-B)$ by 0.015 Ω. Exchange at constant field avoids the first error but not the second.

A current of 100 µA from contact 1 to contact 3 dissipates $P=8.0$ µW, 32 percent of it in the contacts. For an isothermal disc of radius $r_0$ on a thick substrate, the warming is $P/(4\kappa r_0)$. With a rough $\kappa=130$ W/(m K) for thick GaN this is 1 mK. In proportion to the drift result, it changes the resistance by roughly $10^{-4}$ Ω. For a GaN layer 1 to 4 µm thick on thick sapphire, with $\kappa$ near 35 W/(m K) for the sapphire, both values would be roughly two to three times as large. The layer spreads the heat, so the increase is smaller than the ratio of the two conductivities.

Warming also produces a thermovoltage. If all electrons are in the lowest subband, the Fermi energy $E_F=\pi\hbar^2n_0/m$, with $m=0.22$ electron masses, is 109 meV, or $4.2\,k_BT$. At 300 K roughly 10 to 15 percent of them may occupy higher subbands, which lowers this value somewhat. If mobility is proportional to energy, the conductivity varies as energy squared. The Mott formula then gives a Seebeck coefficient of magnitude $S=(2\pi^2/3)(k_B/e)(k_BT/E_F)$, or 135 µV/K. This is a low-temperature limit. At the present ratio $E_F/k_BT$ the full average over energies gives 115 µV/K, so the formula serves only as an estimate. A temperature difference as large as the whole warming gives $S\Delta T/I=1.4\times10^{-3}$ Ω. This Joule contribution to the voltage is even in the current, so current reversal removes it. Peltier heat, about $STI=4$ µW, is comparable with $P$ but linear in the current. It warms one current contact and cools the other. The voltage contacts lie almost midway between these two, so most of the ordinary Seebeck voltage between them cancels. At 1 T, however, the Nernst effect turns the temperature difference between the current contacts into a transverse voltage, and the Ettingshausen effect adds a transverse temperature difference. With mobility proportional to energy and the same thick GaN, all these effects together contribute roughly $2\times10^{-4}$ Ω, which current reversal does not remove.

The largest electric field in the sheet is 40 V/cm. Take the mobility law $\mu_0/\sqrt{1+(\mu_0E/v_s)^2}$ with a rough saturation velocity $v_s=10^7$ cm/s. The fractional loss of mobility is then $\frac12(\mu_0E/v_s)^2=2.5\times10^{-5}$. The mean free path $\hbar\sqrt{2\pi n_0}\,\mu_0/e$ is 94 nm, or 0.6 percent of the radius, which suggests non-local corrections of that order. The Landau-level spacing is $0.02\,k_BT$, and with $\mu_0B=0.18$ the levels are not resolved.

The spread of electron energies matters more for the density. If $\tau$ varies as energy to the power $p$, the weak-field Hall resistance is multiplied by $\langle\tau^2\rangle/\langle\tau\rangle^2$. Here the average of a function $f$ of energy is weighted by energy times the negative derivative of the Fermi function. The Sommerfeld expansion gives

$$\langle\varepsilon^p\rangle\simeq E_F^p\left[1+\frac{\pi^2}{6}p(p+1)\left(\frac{k_BT}{E_F}\right)^2\right].$$

Using it for $2p$ and twice for $p$, the coefficient is $2p(2p+1)-2p(p+1)=2p^2$. To lowest order the factor is therefore $1+(\pi^2/3)p^2(k_BT/E_F)^2$. Here $(k_BT/E_F)^2=0.056$, and for $p=1$ the higher orders of the ratio are not negligible. The two averages are then better inserted without expanding the ratio: $\langle\varepsilon^2\rangle=1.56\,E_F^2$ and $\langle\varepsilon\rangle=1.19\,E_F$ give $1.56/1.19^2\approx1.1$. The Hall part could thus be larger by about a tenth. Reciprocity survives, because a sum over energies of tensors that obey (5) also obeys (5).

### Relation to real plates

Densities near $10^{13}$ cm$^{-2}$ and room-temperature mobilities between 1500 and 2000 cm²/Vs are roughly typical of AlGaN/GaN sheets. The chosen contact resistance is on the high side, and a density variation of tens of percent across 30 µm is exaggerated. Most of the offset comes from the uneven spacing of the contacts: at zero field, a uniform sheet with the same contacts has an offset of 11.6 Ω, against 12.9 Ω for the plate. Real devices can break the assumption of an unchanged sample, because traps charge and discharge when the bias is moved to another contact pair. If the density rose by 1 percent between the two readings, solving again with the changed density shows that $R_{\rm odd}$ from (14) would move by 0.12 or 0.25 Ω, depending on which reading is affected. Either is more than the drift and field errors above. Contact exchange can therefore replace field reversal when the response is linear, no fixed magnet or magnetization contributes, the contacts do not change, and the sheet returns to the same density and temperature for each reading.
